\section*{Edge dislocations and the symmetric rocking curves of c-plane GaN}

\section{What the curve records}

\textbf{Q.} I rock a c-plane GaN film through the 0002 reflection with an open detector. Through which quantity does a dislocation enter the curve?

\textbf{A.} Through its displacement field $\mathbf u$, projected on the diffraction vector. Let the film be thin enough for single scattering. Atoms at $\mathbf R+\mathbf u$ scatter with amplitude $\sum\exp[i\mathbf Q\cdot(\mathbf R+\mathbf u)]$. Put $\mathbf Q=\mathbf g+\mathbf q$, with $\mathbf g$ a reciprocal lattice vector. Since $\mathbf g\cdot\mathbf R$ is a multiple of $2\pi$,
\begin{equation}
A=\sum_{\mathbf R}e^{i(\mathbf q\cdot\mathbf R+\mathbf g\cdot\mathbf u+\mathbf q\cdot\mathbf u)} .
\end{equation}
The last term is small because $|\mathbf q|\ll|\mathbf g|$. In the edge arrangements computed below it stays within 0.04 rad at 100 arcsec from the peak, so I drop it.

Rocking by $\omega$ moves $\mathbf Q$ by $|\mathbf g|\omega\hat{\mathbf y}$, where $\hat{\mathbf y}$ lies in the film plane and in the scattering plane, normal to $\mathbf g$. The open detector, with the axial divergence, adds the intensities for all shifts $\mathbf p$ normal to the exit beam. In $|A|^2$ the integral of $e^{i\mathbf p\cdot(\mathbf r-\mathbf r')}$ over $\mathbf p$ is a delta function that puts $\mathbf r$ and $\mathbf r'$ on one line along that beam. With $s$ the distance along the line,
\begin{equation}
I(\omega)\propto\left\langle\left|\int ds\,e^{i|\mathbf g|\omega y(s)+i\mathbf g\cdot\mathbf u(s)}\right|^2\right\rangle_{\text{lines}} .
\label{eq:I}
\end{equation}

\textbf{Q.} Where are the tilted planes in this formula?

\textbf{A.} For $000l$, $\mathbf g$ is along $c$, which I call $z$, and the phase is $|\mathbf g|(\omega y+u_z)$. If $u_z$ does not depend on $z$, this phase is stationary along the exit line where $\omega=-\partial u_z/\partial y$, which is a tilt of the basal planes. The order $l$ has cancelled from this angle. If $u_z$ also varies with $z$, the condition becomes $\omega=-\partial u_z/\partial y-\tan\theta\,\partial u_z/\partial z$, with $\theta$ the Bragg angle; the second term comes from the changed plane spacing.

\textbf{Q.} And if $\mathbf g\cdot\mathbf u=0$?

\textbf{A.} Then the finite thickness $t$ alone sets the width in this model. The exit path covers $Y=t\cot\theta$ along $y$, and the integral gives $(\sin X/X)^2$ with $X=|\mathbf g|\omega Y/2$. This falls to one half at $X=1.392$, so the full width is $4\times1.392/(|\mathbf g|Y)$. For a 2000 nm film and the wavelength 0.15406 nm, $\theta=17.29^\circ$ and $|\mathbf g|=24.24$ nm$^{-1}$. Hence $Y\simeq6430$ nm, and the width is $3.6\times10^{-5}$ rad, or 7.4 arcsec.

\section{The dislocation in the bulk}

\textbf{Q.} What is $u_z$ for an edge dislocation threading along $c$?

\textbf{A.} Take linear hexagonal elasticity without piezoelectric coupling, and a long straight line, so that nothing depends on $z$. Then $\sigma_{xz}=C_{44}\partial_xu_z$ and $\sigma_{yz}=C_{44}\partial_yu_z$. Force balance along $z$ reads
\begin{equation}
\partial_x\sigma_{xz}+\partial_y\sigma_{yz}=C_{44}(\partial_x^2+\partial_y^2)u_z=0 .
\end{equation}
The in-plane displacements do not appear. A pure edge line has $\mathbf b$ in the basal plane, so $u_z$ has no jump around it. An ideal line also exerts no force along $z$ and carries no extra core sources. Thus $u_z$ is harmonic in the whole plane with a gradient that vanishes far away, and so it is constant. A constant is a rigid shift. Therefore
\begin{equation}
\mathbf g_{000l}\cdot\mathbf u=|\mathbf g|u_z=0
\end{equation}
after that shift is removed.

A screw line with $b=c$ obeys the same equation, but $u_z$ must grow by $c$ in one turn. The solution is $u_z=c\varphi/2\pi$, where $\varphi$ is the polar angle. Its tilt is $c/(2\pi r)$: at $r=100$ nm, $0.5185/(2\pi\times100)=8.25\times10^{-4}$ rad, or 170 arcsec.

\textbf{Q.} The edge line still distorts the lattice. What does that distortion do?

\textbf{A.} It rotates the lattice about $c$. Let $\beta_{ij}=\partial_iu_j$ be the distortion, with $\mathbf b$ along $x$. The closure failure $b$ around the line means
\begin{equation}
\partial_x\beta_{yx}-\partial_y\beta_{xx}=b\,\delta(x)\delta(y),\qquad
\partial_x\beta_{yy}-\partial_y\beta_{xy}=0 .
\label{eq:burgers}
\end{equation}
Define the dilatation $e=\beta_{xx}+\beta_{yy}$ and the twist $\Omega=(\beta_{xy}-\beta_{yx})/2$. The in-plane stresses are
\begin{align}
\sigma_{xx}&=C_{11}e-2C_{66}\beta_{yy},\qquad
\sigma_{yy}=C_{11}e-2C_{66}\beta_{xx},\nonumber\\
\sigma_{xy}&=C_{66}(\beta_{xy}+\beta_{yx}),\qquad 2C_{66}=C_{11}-C_{12}.
\end{align}
Insert them in the two in-plane force balances. In the first, replace $\partial_x\beta_{yy}$ by $\partial_y\beta_{xy}$; in the second, replace $\partial_y\beta_{xx}$ by $\partial_x\beta_{yx}-b\delta(x)\delta(y)$. The result is
\begin{align}
C_{11}\partial_xe-2C_{66}\partial_y\Omega&=0,\\
C_{11}\partial_ye+2C_{66}\partial_x\Omega&=-2C_{66}b\,\delta(x)\delta(y).
\end{align}
Taking $\partial_x$ of the second minus $\partial_y$ of the first leaves $\nabla^2\Omega=-b\,\partial_x[\delta(x)\delta(y)]$. Taking $\partial_x$ of the first plus $\partial_y$ of the second leaves $C_{11}\nabla^2e=-2C_{66}b\,\partial_y[\delta(x)\delta(y)]$. Because $\nabla^2(\ln r)/2\pi=\delta(x)\delta(y)$,
\begin{equation}
\Omega=-\frac{b\,x}{2\pi r^2},\qquad
e=-\frac{C_{11}-C_{12}}{C_{11}}\,\frac{b\,y}{2\pi r^2}.
\label{eq:twist}
\end{equation}
At 100 nm, with $b=a=0.3189$ nm, the largest twist is $0.3189/(2\pi\times100)=5.1\times10^{-4}$ rad, or 105 arcsec. The axis of this rotation is parallel to $\mathbf g_{000l}$, so it leaves that vector unchanged.

\textbf{Q.} Then which reflection shows the twist?

\textbf{A.} One with an in-plane component of $\mathbf g$. Tilt the sample so that $\mathbf g$ of 10-12 lies in the scattering plane, with its in-plane part $g_x$ along $x$. A twist turns $\mathbf g$ by $\Omega\hat{\mathbf z}\times\mathbf g=\Omega g_x\hat{\mathbf y}$, which the scan sees as an angle $\Omega g_x/|\mathbf g|$. Here $g_x/|\mathbf g|=22.75/33.24=0.68$. In-plane strain adds to this, since the phase contains all of $g_xu_x$.

\textbf{Q.} How large is the contrast between the two reflections?

\textbf{A.} I evaluated Eq.~(\ref{eq:I}) for 60 random arrangements with balanced signs, at $5\times10^8$ cm$^{-2}$ edges or $1\times10^8$ cm$^{-2}$ screws, in a region of 6900 by 10400 nm around the beam path. The distortion of a line falls only as $1/r$, so the widths found for randomly placed lines keep growing slowly with the size of this region. A region ten times wider in each direction raises the widths below by about 20\% for edges in 10-12, by more than 30\% for screws in 0002, and by about half for the surface term of the next section. The width is the central interval holding 76\% of the intensity, which for a Gaussian is its full width at half maximum. By this measure the perfect 0002 curve has a width of 8.1 arcsec.

With the bulk fields of the edges, and with $\mathbf q\cdot\mathbf u$ retained, the 0002 width is again 8.1 arcsec. The same edges give about 160 arcsec in 10-12. The screws, five times fewer, give about 130 arcsec in 0002. Thickness and wavelength are the same throughout.

\section{The surface and inclined lines}

\textbf{Q.} Could I have skipped the elasticity and used $\mathbf g\cdot\mathbf b=0$?

\textbf{A.} No. That condition says that $\mathbf g\cdot\mathbf u$ has no jump around the line; it does not make $\mathbf g\cdot\mathbf u$ vanish. A free surface shows the difference. The bulk field has $\sigma_{zz}=C_{13}e$, and Eq.~(\ref{eq:twist}) gives
\begin{equation}
\sigma_{zz}=-P\frac{y}{r^2},\qquad
P=\frac{C_{13}(C_{11}-C_{12})\,b}{2\pi C_{11}} .
\end{equation}
A free surface cannot carry this stress. We must add a field with $\sigma_{zz}=+Py/r^2$ and no shear stress at $z=0$, decaying into the film at $z<0$.

\textbf{Q.} Can that field be found for hexagonal GaN?

\textbf{A.} Yes, with two potentials. Set $u_\alpha=\partial_\alpha\sum_j\Phi_j$ for $\alpha=x,y$ and $u_z=\partial_z\sum_jm_j\Phi_j$. In a Fourier component of in-plane wavenumber $k$, let $\Phi_j=a_je^{s_jkz}$. Then $\partial_x^2+\partial_y^2$ becomes $-k^2$ and $\partial_z^2$ becomes $s_j^2k^2$. In-plane and vertical force balance require, for each $j$,
\begin{align}
C_{11}&=s^2[C_{44}+(C_{13}+C_{44})m],\\
C_{44}(1+m)+C_{13}&=C_{33}ms^2 .
\label{eq:vertical}
\end{align}
The second gives $m=(C_{13}+C_{44})/(C_{33}s^2-C_{44})$. Inserted in the first, it yields
\begin{equation}
(C_{11}-C_{44}s^2)(C_{33}s^2-C_{44})=(C_{13}+C_{44})^2s^2 .
\end{equation}
The rough typical constants $C_{11},C_{12},C_{13},C_{33},C_{44}=390,145,106,398,105$ GPa give $s_1=1.589$ and $s_2=0.623$.

At the surface the shear stress is proportional to $\sum_j(1+m_j)s_ja_j$, which must vanish. The normal stress is $k^2\sum_j(C_{33}m_js_j^2-C_{13})a_j$, which by Eq.~(\ref{eq:vertical}) equals $C_{44}k^2\sum_j(1+m_j)a_j$. Call the required stress $\sigma(\mathbf k)$. The two conditions give
\begin{equation}
(1+m_1)a_1=\frac{-s_2\,\sigma}{(s_1-s_2)C_{44}k^2},\qquad
(1+m_2)a_2=\frac{s_1\,\sigma}{(s_1-s_2)C_{44}k^2}.
\end{equation}
With depth $d=-z$, the displacement $u_z=\sum_jm_js_jka_je^{-s_jkd}$ becomes
\begin{align}
u_z(\mathbf k)&=\frac{\sigma(\mathbf k)}{k}\sum_jN_je^{-s_jkd},\\
N_{1}&=-G\frac{m_1}{1+m_1},\quad N_2=G\frac{m_2}{1+m_2},\quad
G=\frac{s_1s_2}{(s_1-s_2)C_{44}} .
\end{align}

To return to real space, take $V=y/(R+h)$ with $R=\sqrt{r^2+h^2}$. It equals $\partial_y[R-h\ln(R+h)]$. This is harmonic in $(x,y,h)$, because $\nabla^2R=2/R$, $\ln(R+h)$ is harmonic, and $\nabla^2[h\ln(R+h)]=2\partial_h\ln(R+h)=2/R$. Also $-\partial_hV=y/[R(R+h)]$, which is $y/r^2$ at $h=0$. Since $-\partial_h$ multiplies a decaying harmonic component by $k$, $V$ is the transform of $e^{-hk}/k$ times that of $y/r^2$. With $h=s_jd$,
\begin{equation}
u_z=P\sum_jN_j\frac{y}{\sqrt{r^2+s_j^2d^2}+s_jd}.
\label{eq:relax}
\end{equation}

\textbf{Q.} How large is it?

\textbf{A.} At $d=0$ it is $u_z=\kappa b\sin\varphi$, with
\begin{equation}
\kappa=\frac{P}{b}(N_1+N_2)=10.60\times(0.00791-0.00185)\simeq0.064 .
\end{equation}
The amplitude is about 20 pm at every distance from the line, a phase of 0.50 rad in 0002. The largest surface tilt, $\kappa b/r$, is 42 arcsec at 100 nm, a quarter of the screw value. For $d\gg r$, Eq.~(\ref{eq:relax}) falls as $y/d$: at $r=100$ nm the amplitude is 3.8 pm at a depth of 500 nm and 1.9 pm at 1000 nm.

The isotropic limit checks the factors. There both $s_j$ tend to 1 and $m_j$ to 1, so $N_1+N_2$ becomes $-C_{44}^{-1}\,d[m/(1+m)]/ds=-m'/(4\mu)$. With Lam\'e constants $\lambda,\mu$, $m'=-2(\lambda+2\mu)/(\lambda+\mu)$. Multiplying by $P/b=\lambda\mu/[\pi(\lambda+2\mu)]$ gives $\kappa=\lambda/[2\pi(\lambda+\mu)]=\nu/\pi$, where $\nu$ is Poisson's ratio. The effect is the Poisson response of a surface freed from plane strain, and it vanishes for $\nu=0$.

\textbf{Q.} Does it show in my curve?

\textbf{A.} In the model, yes. Adding Eq.~(\ref{eq:relax}) for the same edge density raises the 0002 width from 8 to about 29 arcsec. That is still only about a fifth of their 10-12 width. For randomly placed lines that do not screen each other, the symmetric curve is therefore weakly sensitive to edge lines, not blind to them.

\textbf{Q.} What if the lines lean away from $c$?

\textbf{A.} Let a line lean by $\alpha$ in the plane normal to $\mathbf b$. It stays pure edge, and $\mathbf g\cdot\mathbf b$ stays zero. In an isotropic medium $\mathbf u$ lies in the plane normal to the line, which now contains a direction with component $-\sin\alpha$ along $c$. Hence $u_z=-u_n\sin\alpha$, where $u_n$ is the displacement along that direction. For GaN's anisotropic constants and $\alpha=5^\circ$, the largest tilt at 100 nm in the bulk is 6.7 arcsec, well below the 42 arcsec found at the surface. The tilt grows about as $\sin\alpha$ and reaches 27 arcsec at $\alpha=20^\circ$. Unlike the surface term, however, it does not fall off with depth, so lines that lean through the whole film can add to the 0002 width as well.

\section{Reading a measured width}

\textbf{Q.} How far can I carry these numbers over to my wafer?

\textbf{A.} The densities, the thickness and the size of the region are chosen inputs, and the widths belong to the model. Single scattering is the first assumption to question in a good film. If all 76 electrons of the cell scattered in phase, a thick perfect crystal would reflect totally over a range of 26 arcsec. This is an upper bound on that range. The actual structure factor $F$ of 0002 is nearer 50 electrons. For a perfect 2000 nm film, single scattering would then give a peak reflectivity $(r_e\lambda Ft/V\sin\theta)^2$ of about 10, where $r_e$ is the classical electron radius, $\lambda$ the wavelength and $V$ the cell volume. No reflectivity can exceed one, so the assumption fails there, and multiple scattering widens the perfect curve from 8 to roughly 20 arcsec. The rise from 8 to 29 arcsec found above therefore cannot be carried over to a real film as it stands. Random positions are the second. If neighbouring dislocations screen each other over their spacing, here about 450 nm, the long waves that carry relaxation deep into the film are suppressed. If every edge line has a partner of opposite $\mathbf b$ at that distance, the 29 arcsec drops to about 10, close to the perfect curve, while 10-12 stays near 110 arcsec. The substrate interface, instrument broadening and wafer bow are also left out.

\textbf{Q.} So what may I conclude from a narrow 0002 curve?

\textbf{A.} That lines with a Burgers component along $c$ are few, provided their positions are close to random; these are the screw and the mixed dislocations. It puts no useful limit on the edge density while the contributions of the surface and of leaning lines are small beside the other broadening; both grow with the edge density, and in this model the surface term alone reaches about 90 arcsec for random lines at $5\times10^9$ cm$^{-2}$. For the edges, measure a reflection such as 10-12. Screws contribute there too, because its $\mathbf g$ has a component along $c$, so their share must be separated before the width is turned into an edge density. The numerical output lists the values used here. What it calls the in-plane Poisson ratio is $C_{12}/(C_{11}+C_{12})$, the constant that makes the isotropic plane-strain formulas valid in the basal plane; it is not the contraction ratio in a uniaxial pull.

\section*{Computed results}
\begin{verbatim}
lattice constants a, c: 0.3189, 0.5185 nm
wavelength: 0.15406 nm
C11 C12 C13 C33 C44: 390 145 106 398 105 GPa
film thickness: 2000 nm
edge density: 5.0e+08 cm^-2
screw density: 1.0e+08 cm^-2
in-plane Poisson ratio: 0.271
|g| of 0002: 24.236 nm^-1
g_x and |g| of 10-12: 22.751, 33.241 nm^-1
Bragg angle 0002: 17.29 deg
Bragg angle 10-12: 24.05 deg
g.b/2pi, 0002, screw: 2.000
g.b/2pi, 10-12, edge at 30 deg: 1.000
surface decay constants s1, s2: 1.589, 0.623
load P/b: 10.60 GPa
weights N1, N2: -0.00185, 0.00791 GPa^-1
surface amplitude kappa: 0.0641
surface u_z amplitude: 20.5 pm
0002 phase amplitude at surface: 0.496 rad
u_z at r = 100 nm, depth 100 nm: 13.03 pm
u_z at r = 100 nm, depth 500 nm: 3.79 pm
u_z at r = 100 nm, depth 1000 nm: 1.93 pm
edge twist at 100 nm, largest: 104.7 arcsec
screw tilt at 100 nm: 170.2 arcsec
edge surface tilt at 100 nm, largest: 42.2 arcsec
edge tilt at 100 nm, line inclined 5 deg, largest: 6.7 arcsec
thickness FWHM of 0002: 7.37 arcsec
intensity fraction defining width: 0.7610
random configurations: 60
edges, screws per configuration: 358, 72
0002 width, perfect film: 8.13 arcsec
0002 width, edges, bulk field: 8.13 arcsec
0002 width, edges, free surface: 29.3 arcsec
0002 width, screws: 129 arcsec
10-12 width, edges, bulk field: 158 arcsec
largest q.u phase at 100 arcsec: 0.0365 rad
dynamical width of 0002, upper bound: 25.8 arcsec
\end{verbatim}
